# Low Spacer Linewidth Roughness Does Not Mean Straight Lines: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""
Result under test: a conformal film on a rough mandrel edge gives a spacer whose
width is nearly constant although its centreline keeps the wiggles of the mandrel.

Symbols (lengths in nm):
  u(y)  mandrel edge position along the line     t    film (spacer) thickness
  v(y)  outer film edge = envelope of discs of radius t centred on the mandrel edge
  sigma rms of u, xi its correlation length, ell its short-scale cutoff
  m2    mean-square slope of u                   s_n  independent etch noise per edge
  LWR   rms of a width along the line; all roughness values are one standard deviation
"""
import numpy as np
from scipy.special import erfcx
from scipy.integrate import trapezoid

rng = np.random.default_rng(12345)
N, h = 2**18, 0.25
k = 2 * np.pi * np.fft.rfftfreq(N, h)
dk = k[1]

pitch, mandrel, t = 80.0, 20.0, 20.0
sigma, xi, ell = 1.0, 30.0, 3.0
s_n, xi_n = 0.3, 10.0


def psd(q, rms, corr, cut):
    """Two-sided spectrum; its integral over q/(2 pi) equals rms**2."""
    c = 2 * corr * rms**2 / erfcx(cut / corr)
    return c * np.exp(-(q * cut)**2) / (1 + (q * corr)**2)


def slope2(rms, corr, cut):
    """Closed form of the mean-square slope for the spectrum above."""
    r = cut / corr
    return rms**2 / corr**2 * (1 / (np.sqrt(np.pi) * r * erfcx(r)) - 1)


def rough_edge(rms, corr, cut):
    """Sum of many waves with prescribed power and random phases."""
    amp = np.sqrt(2 * psd(k, rms, corr, cut) * dk / np.pi)
    amp[0] = 0.0
    amp[-1] = 0.0
    phase = rng.uniform(0, 2 * np.pi, k.size)
    return np.fft.irfft(0.5 * N * amp * np.exp(1j * phase), N)


def grow(u):
    """Outer edge of a conformal film growing towards +x, from the disc definition."""
    v = u + t
    n = int(round(t / h))
    for j in range(-n, n + 1):
        np.maximum(v, np.roll(u, -j) + np.sqrt(max(t**2 - (j * h)**2, 0.0)), out=v)
    return v


def band_ratio(a, b, lam_min, lam_max):
    """Power of the width divided by power of the centreline in a wavelength band."""
    pick = (k > 2 * np.pi / lam_max) & (k < 2 * np.pi / lam_min)
    pw = np.abs(np.fft.rfft(b - a))**2
    pc = np.abs(np.fft.rfft((a + b) / 2))**2
    return pw[pick].sum() / pc[pick].sum()


def close(value, target, rel):
    return abs(value - target) <= rel * abs(target)


print(f"Mandrel pitch {pitch:.0f} nm, mandrel width {mandrel:.0f} nm, spacer {t:.0f} nm")
print(f"Mandrel edge: rms {sigma:.2f} nm, corr. length {xi:.0f} nm, cutoff {ell:.0f} nm")
print(f"Etch noise per edge: rms {s_n:.2f} nm, corr. length {xi_n:.0f} nm")

# ---- single sine wave: width excess from the disc definition against the formula
A = 1.0
s = np.linspace(-t, t, 8001)
cap = np.sqrt(np.maximum(t**2 - s**2, 0))
for lam in (400.0, 200.0, 100.0, 50.0):
    q = 2 * np.pi / lam
    y = np.linspace(0, lam, 401)
    excess = (A * np.cos(q * (y[:, None] + s)) + cap).max(axis=1) - A * np.cos(q * y) - t
    formula = t * (A * q)**2 / 2
    assert excess.min() > -1e-9
    assert excess.max() <= t * (np.sqrt(1 + (A * q)**2) - 1) + 1e-9
    if lam >= 100:
        assert close(excess.max(), formula, 0.01)
    print(f"Sine A=1 nm, wavelength {lam:.0f} nm: peak width excess "
          f"{excess.max():.5f} nm, formula {formula:.5f} nm")

# next order of the expansion, at a generic point of the 100 nm wave
q, ph = 2 * np.pi / 100, np.pi / 4
g_num = (A * np.cos(ph + q * s) + cap).max() - A * np.cos(ph) - t
u1, u2 = -A * q * np.sin(ph), -A * q**2 * np.cos(ph)
next_order = (g_num - t * u1**2 / 2) / (t**2 * u1**2 * u2 / 2)
assert close(next_order, 1.0, 0.10)
print(f"Cubic term of width, computed / formula: {next_order:.3f}")

# threshold below which the outer edge has a corner in the valleys of the wave
lam_c = 2 * np.pi * np.sqrt(A * t)


def valley_excess(lam):
    return (-A * np.cos(2 * np.pi * s / lam) + cap).max() + A - t


above, below = valley_excess(1.05 * lam_c), valley_excess(0.95 * lam_c)
assert abs(above) < 1e-9 and below > 1e-3
print(f"Corner-onset wavelength for A=1 nm: {lam_c:.1f} nm")
print(f"Valley excess at 1.05 and 0.95 of it: {abs(above):.4f} and {below:.4f} nm")

# ---- random edge with gentle slopes: statistics of the width excess
smooth_cut = 10.0
us = rough_edge(sigma, xi, smooth_cut)
gs = grow(us) - us - t
m2s = slope2(sigma, xi, smooth_cut)
assert close(np.mean((np.diff(us) / h)**2), m2s, 0.02)
assert close(gs.mean(), t * m2s / 2, 0.04)
assert close(gs.std(), t * m2s / np.sqrt(2), 0.12)
print(f"Smooth edge (cutoff {smooth_cut:.0f} nm): mean excess {gs.mean():.4f} nm, "
      f"formula {t*m2s/2:.4f} nm")
print(f"Smooth edge: rms excess {gs.std():.4f} nm, formula {t*m2s/np.sqrt(2):.4f} nm")

# ---- worked example: right edge of mandrel A and its spacer
uR = rough_edge(sigma, xi, ell)
vR = grow(uR)
g = vR - uR - t
m2 = slope2(sigma, xi, ell)
m_max = np.abs(np.diff(np.append(uR, uR[0]))).max() / h
assert g.min() >= -1e-9 and g.max() <= t * (np.sqrt(1 + m_max**2) - 1) + 1e-9
assert close(np.mean((np.diff(uR) / h)**2), m2, 0.02)
print(f"Example edge: rms slope {np.sqrt(m2):.4f}")
print(f"Film alone: mean width excess {g.mean():.3f} nm, LWR {g.std():.3f} nm "
      f"(leading formula {t*m2/np.sqrt(2):.3f} nm)")

noise = [rough_edge(s_n, xi_n, ell) for _ in range(4)]
a, b = uR + noise[0], vR + noise[1]
lwr, centre = (b - a).std(), ((a + b) / 2).std()
corr = np.corrcoef(a, b)[0, 1]
lwr_formula = np.sqrt(2 * s_n**2 + t**2 * m2**2 / 2)
centre_formula = np.sqrt(sigma**2 + s_n**2 / 2)
corr_formula = sigma**2 / (sigma**2 + s_n**2)
assert close(lwr, lwr_formula, 0.06)
assert close(centre, centre_formula, 0.03)
assert abs(corr - corr_formula) < 0.02
print(f"Spacer LWR {lwr:.3f} nm (formula {lwr_formula:.3f} nm), 3-sigma {3*lwr:.2f} nm")
print(f"Spacer centreline rms {centre:.3f} nm (formula {centre_formula:.3f} nm), "
      f"3-sigma {3*centre:.2f} nm")
print(f"Edge rms: inner {a.std():.3f} nm, outer {b.std():.3f} nm")
print(f"Correlation of the two edges {corr:.3f} (formula {corr_formula:.3f})")
naive = lwr / np.sqrt(2)
assert a.std() > 2 * naive
print(f"Edge rms inferred by LWR/sqrt(2): {naive:.3f} nm, too small by factor "
      f"{a.std()/naive:.2f}")

# ---- causal control: same two edges, but slid along the line against each other
b_slid = np.roll(b, 70001)
lwr_slid = (b_slid - a).std()
lwr_indep = np.hypot(a.std(), b.std())
assert close(lwr_slid, lwr_indep, 0.05)
print(f"Outer edge slid {70001*h/1000:.1f} um along line: LWR {lwr_slid:.3f} nm "
      f"(independent edges {lwr_indep:.3f} nm)")

# ---- wavelength bands
long_band, short_band = (200.0, 1e9), (10.0, 20.0)
film_long, film_short = band_ratio(uR, vR, *long_band), band_ratio(uR, vR, *short_band)
full_long, full_short = band_ratio(a, b, *long_band), band_ratio(a, b, *short_band)
slid_long = band_ratio(a, b_slid, *long_band)
pick = (k > 0) & (k < 2 * np.pi / long_band[0])
Su, Sn = psd(k[pick], sigma, xi, ell).sum(), psd(k[pick], s_n, xi_n, ell).sum()
long_formula = 2 * Sn / (Su + Sn / 2)
assert film_short > 10 * film_long
assert full_short > 3 * full_long
assert close(full_long, long_formula, 0.25)
assert close(slid_long, 4.0, 0.25)
print("Power ratio width/centreline, wavelengths above 200 nm and 10-20 nm:")
print(f"  film alone {film_long:.5f} and {film_short:.3f}")
print(f"  with etch noise {full_long:.4f} and {full_short:.3f}; "
      f"long-wave formula {long_formula:.4f}")
print(f"  slid edges, above 200 nm: {slid_long:.2f}")

# ---- the spaces: left edge of mandrel A, left edge of neighbouring mandrel B
uL, uB = rough_edge(sigma, xi, ell), rough_edge(sigma, xi, ell)
core = mandrel + a - (uL + noise[2])
gap = (pitch - mandrel) + (-grow(-uB) + noise[3]) - b
space_formula = np.sqrt(2 * sigma**2 + 2 * s_n**2)
assert close(core.std(), space_formula, 0.05) and close(gap.std(), space_formula, 0.05)
print(f"Independent mandrel edges: core-space LWR {core.std():.3f} nm, "
      f"gap LWR {gap.std():.3f} nm, formula {space_formula:.3f} nm")
print(f"Mean core space {core.mean():.2f} nm, mean gap {gap.mean():.2f} nm")
rho = 0.8
core_rho = a - (rho * uR + np.sqrt(1 - rho**2) * uL + noise[2])
core_rho_formula = np.sqrt(2 * sigma**2 * (1 - rho) + 2 * s_n**2)
assert close(core_rho.std(), core_rho_formula, 0.05)
print(f"Mandrel edges correlated {rho:.1f}: core-space LWR {core_rho.std():.3f} nm, "
      f"formula {core_rho_formula:.3f} nm")
snake_core = a - (uR + noise[2])
snake_gap = -grow(-uR) + noise[3] - b
assert max(snake_core.std(), snake_gap.std(), lwr) < 0.6 * centre
print(f"All mandrels snake together: LWR line {lwr:.3f}, core {snake_core.std():.3f}, "
      f"gap {snake_gap.std():.3f} nm; centreline {centre:.3f} nm")

# ---- sizes of neglected effects
sharp_cut = 1.0
ux = rough_edge(sigma, xi, sharp_cut)
vx = grow(ux)
sharp_long = band_ratio(ux, vx, *long_band)
curv = (np.roll(ux, -1) - 2 * ux + np.roll(ux, 1)) / h**2
cusp_share = np.mean(t * curv > 1)
assert sharp_long < 0.05 and (vx - ux).std() < 0.6 * sigma
print(f"Sharper edge (cutoff {sharp_cut:.0f} nm): film-alone LWR {(vx-ux).std():.3f} nm, "
      f"long-wave power ratio {sharp_long:.4f}")
print(f"Share of edge with t*curvature > 1: {100*np.mean(t*((np.roll(uR,-1)-2*uR+np.roll(uR,1))/h**2) > 1):.2f} % "
      f"(example), {100*cusp_share:.1f} % (sharper edge)")

# roughness that also varies with height: ball instead of disc, at the steepest point
q = 2 * np.pi / 100
p = np.linspace(-t, t, 401)
P, Z = np.meshgrid(p, p)
inside = P**2 + Z**2 <= t**2
ball = np.sqrt(np.where(inside, t**2 - P**2 - Z**2, 0.0))
surface = A * np.sin(q * P) + A * np.sin(q * Z) + ball
ball_excess = surface[inside].max() - t
disc_excess = (A * np.sin(q * s) + cap).max() - t
assert close(ball_excess, t * (np.sqrt(1 + 2 * (A * q)**2) - 1), 0.02)
print(f"Steepest point, 100 nm waves: excess {disc_excess:.4f} nm if uniform in height, "
      f"{ball_excess:.4f} nm if equally rough in height")

# finite field of view: removing the window mean suppresses waves much longer than the window
kq = np.linspace(0, 4, 400001)
for window in (256.0, 1024.0):
    lost = trapezoid(psd(kq, sigma, xi, ell) * np.sinc(kq * window / 2 / np.pi)**2, kq) / np.pi
    seen = np.sqrt(sigma**2 - lost)
    if window == 256.0:
        pieces = uR.reshape(-1, int(window / h))
        assert abs(pieces.var(axis=1).mean() - seen**2) < 0.06
    print(f"Mandrel edge rms seen in a {window:.0f} nm window: {seen:.3f} nm")

detect = 0.5
seen_lwr = (b - a + detect * (rng.standard_normal(N) - rng.standard_normal(N))).std()
assert close(seen_lwr, np.sqrt(lwr**2 + 2 * detect**2), 0.02)
print(f"LWR read with {detect:.1f} nm detection noise per edge: {seen_lwr:.3f} nm")
response = lwr / (np.sqrt(2) * sigma)
print(f"Thickness response to opening that alone would give this LWR: "
      f"{response:.2f} nm per nm")

print("ALL CHECKS PASSED")
```

It fails:

```
Mandrel pitch 80 nm, mandrel width 20 nm, spacer 20 nm
Mandrel edge: rms 1.00 nm, corr. length 30 nm, cutoff 3 nm
Etch noise per edge: rms 0.30 nm, corr. length 10 nm
Sine A=1 nm, wavelength 400 nm: peak width excess 0.00247 nm, formula 0.00247 nm
Sine A=1 nm, wavelength 200 nm: peak width excess 0.00987 nm, formula 0.00987 nm
Sine A=1 nm, wavelength 100 nm: peak width excess 0.03942 nm, formula 0.03948 nm
Sine A=1 nm, wavelength 50 nm: peak width excess 0.15604 nm, formula 0.15791 nm
Cubic term of width, computed / formula: 0.970
Corner-onset wavelength for A=1 nm: 28.1 nm
Valley excess at 1.05 and 0.95 of it: 0.0000 and 0.0129 nm
Smooth edge (cutoff 10 nm): mean excess 0.0151 nm, formula 0.0153 nm
Smooth edge: rms excess 0.0215 nm, formula 0.0216 nm
Example edge: rms slope 0.0767
Film alone: mean width excess 0.058 nm, LWR 0.080 nm (leading formula 0.083 nm)
Spacer LWR 0.433 nm (formula 0.432 nm), 3-sigma 1.30 nm
Spacer centreline rms 1.021 nm (formula 1.022 nm), 3-sigma 3.06 nm
Edge rms: inner 1.048 nm, outer 1.039 nm
Correlation of the two edges 0.914 (formula 0.917)
Edge rms inferred by LWR/sqrt(2): 0.306 nm, too small by factor 3.42
Outer edge slid 17.5 um along line: LWR 1.476 nm (independent edges 1.476 nm)
Power ratio width/centreline, wavelengths above 200 nm and 10-20 nm:
  film alone 0.00104 and 0.258
  with etch noise 0.0832 and 0.777; long-wave formula 0.0865
  slid edges, above 200 nm: 4.04
Independent mandrel edges: core-space LWR 1.484 nm, gap LWR 1.476 nm, formula 1.476 nm
Mean core space 20.00 nm, mean gap 19.88 nm
Mandrel edges correlated 0.8: core-space LWR 0.762 nm, formula 0.762 nm
All mandrels snake together: LWR line 0.433, core 0.424, gap 0.452 nm; centreline 1.021 nm
Sharper edge (cutoff 1 nm): film-alone LWR 0.171 nm, long-wave power ratio 0.0022
Share of edge with t*curvature > 1: 0.53 % (example), 30.4 % (sharper edge)
Traceback (most recent call last):
  File "check.py", line 222, in <module>
    assert close(ball_excess, t * (np.sqrt(1 + 2 * (A * q)**2) - 1), 0.02)
AssertionError
```

The author's reading of the failure: The failed check compares the film grown from a ball with the formula for a flat surface of the same slope, and the fault was in the program, not in the physics. On grid points lying exactly on the rim of the ball, rounding can make the squared ball height very slightly negative, so its square root is not a number; that value then spread to the maximum and made the comparison false. The squared height is now clipped at zero, as was already done for the disc. No tested quantity or tolerance changes; the only other edit moves the curvature calculation into a small function.

The change:

```diff
@@ -60,4 +60,10 @@
     pc = np.abs(np.fft.rfft((a + b) / 2))**2
     return pw[pick].sum() / pc[pick].sum()
+
+
+def cusp_share(u):
+    """Share of the edge whose valley curvature exceeds 1/t."""
+    curvature = (np.roll(u, -1) - 2 * u + np.roll(u, 1)) / h**2
+    return np.mean(t * curvature > 1)
 
 
@@ -203,11 +209,9 @@
 vx = grow(ux)
 sharp_long = band_ratio(ux, vx, *long_band)
-curv = (np.roll(ux, -1) - 2 * ux + np.roll(ux, 1)) / h**2
-cusp_share = np.mean(t * curv > 1)
 assert sharp_long < 0.05 and (vx - ux).std() < 0.6 * sigma
 print(f"Sharper edge (cutoff {sharp_cut:.0f} nm): film-alone LWR {(vx-ux).std():.3f} nm, "
       f"long-wave power ratio {sharp_long:.4f}")
-print(f"Share of edge with t*curvature > 1: {100*np.mean(t*((np.roll(uR,-1)-2*uR+np.roll(uR,1))/h**2) > 1):.2f} % "
-      f"(example), {100*cusp_share:.1f} % (sharper edge)")
+print(f"Share of edge with t*curvature > 1: {100*cusp_share(uR):.2f} % (example), "
+      f"{100*cusp_share(ux):.1f} % (sharper edge)")
 
 # roughness that also varies with height: ball instead of disc, at the steepest point
@@ -216,5 +220,6 @@
 P, Z = np.meshgrid(p, p)
 inside = P**2 + Z**2 <= t**2
-ball = np.sqrt(np.where(inside, t**2 - P**2 - Z**2, 0.0))
+# clipped at zero because rounding can make the rim value slightly negative
+ball = np.sqrt(np.maximum(t**2 - P**2 - Z**2, 0.0))
 surface = A * np.sin(q * P) + A * np.sin(q * Z) + ball
 ball_excess = surface[inside].max() - t
```

The mended program passes:

```
Mandrel pitch 80 nm, mandrel width 20 nm, spacer 20 nm
Mandrel edge: rms 1.00 nm, corr. length 30 nm, cutoff 3 nm
Etch noise per edge: rms 0.30 nm, corr. length 10 nm
Sine A=1 nm, wavelength 400 nm: peak width excess 0.00247 nm, formula 0.00247 nm
Sine A=1 nm, wavelength 200 nm: peak width excess 0.00987 nm, formula 0.00987 nm
Sine A=1 nm, wavelength 100 nm: peak width excess 0.03942 nm, formula 0.03948 nm
Sine A=1 nm, wavelength 50 nm: peak width excess 0.15604 nm, formula 0.15791 nm
Cubic term of width, computed / formula: 0.970
Corner-onset wavelength for A=1 nm: 28.1 nm
Valley excess at 1.05 and 0.95 of it: 0.0000 and 0.0129 nm
Smooth edge (cutoff 10 nm): mean excess 0.0151 nm, formula 0.0153 nm
Smooth edge: rms excess 0.0215 nm, formula 0.0216 nm
Example edge: rms slope 0.0767
Film alone: mean width excess 0.058 nm, LWR 0.080 nm (leading formula 0.083 nm)
Spacer LWR 0.433 nm (formula 0.432 nm), 3-sigma 1.30 nm
Spacer centreline rms 1.021 nm (formula 1.022 nm), 3-sigma 3.06 nm
Edge rms: inner 1.048 nm, outer 1.039 nm
Correlation of the two edges 0.914 (formula 0.917)
Edge rms inferred by LWR/sqrt(2): 0.306 nm, too small by factor 3.42
Outer edge slid 17.5 um along line: LWR 1.476 nm (independent edges 1.476 nm)
Power ratio width/centreline, wavelengths above 200 nm and 10-20 nm:
  film alone 0.00104 and 0.258
  with etch noise 0.0832 and 0.777; long-wave formula 0.0865
  slid edges, above 200 nm: 4.04
Independent mandrel edges: core-space LWR 1.484 nm, gap LWR 1.476 nm, formula 1.476 nm
Mean core space 20.00 nm, mean gap 19.88 nm
Mandrel edges correlated 0.8: core-space LWR 0.762 nm, formula 0.762 nm
All mandrels snake together: LWR line 0.433, core 0.424, gap 0.452 nm; centreline 1.021 nm
Sharper edge (cutoff 1 nm): film-alone LWR 0.171 nm, long-wave power ratio 0.0022
Share of edge with t*curvature > 1: 0.53 % (example), 30.4 % (sharper edge)
Steepest point, 100 nm waves: excess 0.0394 nm if uniform in height, 0.0785 nm if equally rough in height
Mandrel edge rms seen in a 256 nm window: 0.877 nm
Mandrel edge rms seen in a 1024 nm window: 0.968 nm
LWR read with 0.5 nm detection noise per edge: 0.829 nm
Thickness response to opening that alone would give this LWR: 0.31 nm per nm
ALL CHECKS PASSED
```
